# Why PBEsol is not better than PBE for every system: a numerical check

```python
"""
Result under test: in the PBE exchange form
    F(s) = 1 + kappa - kappa/(1 + mu s^2/kappa),  kappa = 0.804,
lowering mu from the PBE value to 10/81 (PBEsol) worsens the exchange
energies of Ne and Ar and the atomization energy of N2.
Symbols: n density, s reduced gradient |grad n|/(2 (3 pi^2)^(1/3) n^(4/3)),
mu gradient coefficient, kappa saturation constant, beta gradient
coefficient of correlation, loss = Ex(PBEsol) - Ex(PBE) on one density,
D = 2 E(N) - E(N2) atomization energy without zero-point energy.
Hartree atomic units unless a label says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants, N_A, calorie
from scipy.optimize import brentq
from pyscf import gto, scf, dft, cc

HARTREE_J = physical_constants["Hartree energy"][0]
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
KCAL = HARTREE_J * N_A / (1000 * calorie)

KAPPA = 0.804
BETA_PBE = 0.06672455060314922
MU_PBE = BETA_PBE * np.pi**2 / 3
MU_SOL = 10 / 81
X_PBE, X_SOL = "GGA_X_PBE", "GGA_X_PBE_SOL"
C_PBE, C_SOL = "GGA_C_PBE", "GGA_C_PBE_SOL"
GRAD_UNIT = 2 * (3 * np.pi**2) ** (1 / 3)
LDA_CONST = 0.75 * (3 / np.pi) ** (1 / 3)


def enhancement(s, mu):
    return 1 + KAPPA - KAPPA / (1 + mu * s**2 / KAPPA)


def enhancement_gap(s):
    """Closed form of F_PBE - F_PBEsol."""
    return ((MU_PBE - MU_SOL) * s**2
            / ((1 + MU_PBE * s**2 / KAPPA) * (1 + MU_SOL * s**2 / KAPPA)))


def library_enhancement(name, s):
    """F(s) read from libxc at density 1."""
    rho = np.zeros((4, len(s)))
    rho[0] = 1.0
    rho[1] = GRAD_UNIT * s
    exc = dft.libxc.eval_xc(name + ",", rho, spin=0, deriv=1)[0]
    return exc / (-LDA_CONST)


def density_on_grid(mol, dm, coords):
    ao = dft.numint.eval_ao(mol, coords, deriv=1)
    return dft.numint.eval_rho(mol, ao, dm, xctype="GGA")


def lda_weight_and_s(rho, weights):
    """Weights |e_x^LDA| d^3r and reduced gradients, empty points dropped."""
    keep = rho[0] > 1e-12
    n = rho[0][keep]
    grad = np.sqrt((rho[1:4, keep] ** 2).sum(axis=0))
    s = grad / (GRAD_UNIT * n ** (4 / 3))
    return LDA_CONST * n ** (4 / 3) * weights[keep], s


# Enhancement factors: closed forms against the library
s_small = np.array([0.01])
mu_read = {}
for name, mu in ((X_PBE, MU_PBE), (X_SOL, MU_SOL)):
    mu_read[name] = (library_enhancement(name, s_small)[0] - 1) / 1e-4
    assert abs(mu_read[name] / mu - 1) < 1e-4
s_line = np.linspace(0.01, 6, 6000)
gap_library = (library_enhancement(X_PBE, s_line)
               - library_enhancement(X_SOL, s_line))
assert np.max(np.abs(gap_library - enhancement_gap(s_line))) < 1e-6
s_peak = np.sqrt(KAPPA / np.sqrt(MU_PBE * MU_SOL))
root1, root2 = np.sqrt(MU_PBE), np.sqrt(MU_SOL)
gap_peak = KAPPA * (root1 - root2) / (root1 + root2)
assert abs(s_line[np.argmax(gap_library)] - s_peak) < 5e-3
assert abs(gap_library.max() - gap_peak) < 1e-5
print(f"mu read from library: PBE {mu_read[X_PBE]:.5f}, "
      f"PBEsol {mu_read[X_SOL]:.5f}")
print(f"F gap peak: s = {s_peak:.3f}, height = {gap_peak:.4f}")

# Exchange energies of closed-shell atoms on Hartree-Fock densities
even_tempered = ([[0, [0.08 * 2.2**k, 1.0]] for k in range(20)]
                 + [[1, [0.06 * 2.2**k, 1.0]] for k in range(14)])
for symbol, electrons in (("Ne", 10), ("Ar", 18)):
    mol = gto.M(atom=symbol, basis={symbol: even_tempered}, verbose=0)
    hf = scf.RHF(mol)
    hf.conv_tol = 1e-10
    hf.kernel()
    assert hf.converged
    dm = np.asarray(hf.make_rdm1())
    kinetic = np.einsum("ij,ji", dm, mol.intor("int1e_kin"))
    virial = -(hf.e_tot - kinetic) / kinetic
    assert abs(virial - 2) < 1e-3
    exact = -0.25 * np.einsum("ij,ji", dm, hf.get_k(mol, dm))

    grids = dft.gen_grid.Grids(mol)
    grids.atom_grid = (150, 50)
    grids.prune = None
    grids.build()
    rho = density_on_grid(mol, dm, grids.coords)
    assert abs(np.dot(rho[0], grids.weights) - electrons) < 1e-4
    weight, s = lda_weight_and_s(rho, grids.weights)

    def exchange(mu):
        return -np.dot(weight, enhancement(s, mu))

    ex = {}
    for name in (X_PBE, X_SOL):
        exc = dft.libxc.eval_xc(name + ",", rho, spin=0, deriv=1)[0]
        ex[name] = np.dot(exc * rho[0], grids.weights)
    lda = -weight.sum()
    gea = lda - MU_SOL * np.dot(weight, s**2)
    loss_density = weight * enhancement_gap(s)
    loss = loss_density.sum()
    assert abs(loss - (ex[X_SOL] - ex[X_PBE])) < 1e-5
    mu_needed = brentq(lambda mu: exchange(mu) - exact, 0.01, 2.0)
    err_pbe, err_sol = ex[X_PBE] - exact, ex[X_SOL] - exact
    assert abs(err_sol) > abs(err_pbe)
    assert mu_needed > 0.5 * (MU_PBE + MU_SOL)
    assert abs(gea - exact) < abs(err_sol)
    shares = [100 * loss_density[(s >= a) & (s < b)].sum() / loss
              for a, b in ((0, 1), (1, 2), (2, np.inf))]
    gea_parts = weight * s**2
    gea_tail = 100 * gea_parts[s >= 2].sum() / gea_parts.sum()

    print(f"{symbol} HF total energy: {hf.e_tot:.4f} hartree, "
          f"virial ratio {virial:.6f}")
    print(f"{symbol} exact exchange: {exact:.4f} hartree")
    print(f"{symbol} LDA exchange: {lda:.4f} hartree")
    print(f"{symbol} PBE exchange: {ex[X_PBE]:.4f} hartree, error "
          f"{err_pbe:.4f} ({100 * err_pbe / abs(exact):.2f} %)")
    print(f"{symbol} PBEsol exchange: {ex[X_SOL]:.4f} hartree, error "
          f"{err_sol:.4f} ({100 * err_sol / abs(exact):.2f} %)")
    print(f"{symbol} loss PBE to PBEsol: {loss:.4f} hartree")
    print(f"{symbol} loss shares s<1, 1-2, >2: {shares[0]:.1f}, "
          f"{shares[1]:.1f}, {shares[2]:.1f} %")
    print(f"{symbol} mu needed for exact exchange: {mu_needed:.4f}")
    print(f"{symbol} undamped 10/81 exchange: {gea:.4f} hartree, error "
          f"{gea - exact:.4f}")
    print(f"{symbol} undamped correction from s>2: {gea_tail:.1f} %")

# Atomization energy of N2
BOND = 1.10


def nitrogen(species, basis):
    if species == "N":
        return gto.M(atom="N", spin=3, basis=basis, verbose=0)
    return gto.M(atom=f"N 0 0 0; N 0 0 {BOND}", basis=basis, verbose=0)


def kohn_sham(mol, xc):
    solver = dft.RKS(mol) if mol.spin == 0 else dft.UKS(mol)
    solver.xc = xc
    solver.conv_tol = 1e-9
    return solver


def atomization(energy):
    return KCAL * (2 * energy["N"] - energy["N2"])


full_pbe, full_sol = f"{X_PBE},{C_PBE}", f"{X_SOL},{C_SOL}"
mixed = f"{X_SOL},{C_PBE}"
e_pbe, e_sol, e_mixed, e_sol_fixed, loss_n = {}, {}, {}, {}, {}
for species in ("N", "N2"):
    mol = nitrogen(species, "cc-pvtz")
    ks = kohn_sham(mol, full_pbe)
    e_pbe[species] = ks.kernel()
    assert ks.converged
    dm = np.asarray(ks.make_rdm1())
    for xc, store in ((mixed, e_mixed), (full_sol, e_sol_fixed)):
        trial = kohn_sham(mol, xc)
        trial.grids = ks.grids
        store[species] = float(trial.energy_tot(dm=dm))
    # Spin scaling: half the loss of each doubled spin density
    doubled = [dm] if dm.ndim == 2 else [2 * dm[0], 2 * dm[1]]
    parts = []
    for dm_doubled in doubled:
        rho = density_on_grid(mol, dm_doubled, ks.grids.coords)
        weight, s = lda_weight_and_s(rho, ks.grids.weights)
        parts.append(np.dot(weight, enhancement_gap(s)))
    loss_n[species] = np.mean(parts)
    assert abs(loss_n[species] - (e_mixed[species] - e_pbe[species])) < 2e-5
    ks_sol = kohn_sham(mol, full_sol)
    e_sol[species] = ks_sol.kernel(dm0=dm)
    assert ks_sol.converged

d_pbe, d_sol = atomization(e_pbe), atomization(e_sol)
d_mixed, d_fixed = atomization(e_mixed), atomization(e_sol_fixed)
shift_x, shift_c = d_mixed - d_pbe, d_fixed - d_mixed
assert abs(shift_x - atomization(loss_n)) < 0.05
assert shift_x > 0 and shift_x > abs(shift_c)
assert abs(d_fixed - d_sol) < 1.0

# Wave-function reference: frozen-core CCSD(T), correlation extrapolated from
# cc-pVDZ and cc-pVTZ, Hartree-Fock part left at cc-pVTZ. The resulting D of N2
# is still roughly 6 to 7 kcal/mol below the basis-set limit, so the PBE and
# PBEsol errors and the midpoint margin printed below are too large by about
# that much; the order PBEsol > PBE > reference is unaffected.
hf_energy, correlation = {}, {}
for basis in ("cc-pvdz", "cc-pvtz"):
    for species, core in (("N", 1), ("N2", 2)):
        mol = nitrogen(species, basis)
        hf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
        hf.conv_tol = 1e-10
        hf.kernel()
        assert hf.converged
        coupled = cc.CCSD(hf, frozen=core)
        coupled.kernel()
        assert coupled.converged
        hf_energy[basis, species] = hf.e_tot
        correlation[basis, species] = coupled.e_corr + coupled.ccsd_t()
e_triple, e_limit = {}, {}
for species in ("N", "N2"):
    c2 = correlation["cc-pvdz", species]
    c3 = correlation["cc-pvtz", species]
    e_triple[species] = hf_energy["cc-pvtz", species] + c3
    e_limit[species] = (hf_energy["cc-pvtz", species]
                        + (27 * c3 - 8 * c2) / (27 - 8))
d_triple, d_ref = atomization(e_triple), atomization(e_limit)
midpoint = 0.5 * (d_pbe + d_sol)
assert d_sol > d_pbe > d_ref
assert midpoint - d_ref > 10

print(f"N2 bond length: {BOND:.2f} angstrom")
print(f"N2 D, CCSD(T) cc-pVTZ: {d_triple:.1f} kcal/mol")
print(f"N2 D, CCSD(T) extrapolated: {d_ref:.1f} kcal/mol")
print(f"N2 D, PBE: {d_pbe:.1f} kcal/mol, error {d_pbe - d_ref:.1f}")
print(f"N2 D, PBEsol: {d_sol:.1f} kcal/mol, error {d_sol - d_ref:.1f}")
print(f"N2 D, PBEsol minus PBE: {d_sol - d_pbe:.2f} kcal/mol = "
      f"{(d_sol - d_pbe) / KCAL * HARTREE_EV:.3f} eV")
print(f"Exchange loss, two N atoms: {2 * KCAL * loss_n['N']:.2f} kcal/mol")
print(f"Exchange loss, N2: {KCAL * loss_n['N2']:.2f} kcal/mol")
print(f"D shift from mu alone: {shift_x:.2f} kcal/mol")
print(f"D shift from beta afterwards: {shift_c:.2f} kcal/mol")
print(f"D, PBEsol on PBE densities: {d_fixed:.2f} kcal/mol")
print(f"D midpoint PBE/PBEsol: {midpoint:.1f} kcal/mol, "
      f"margin above reference {midpoint - d_ref:.1f}")
print("all assertions hold")
```

It prints:

```
mu read from library: PBE 0.21951, PBEsol 0.12345
F gap peak: s = 2.210, height = 0.1149
Ne HF total energy: -128.5471 hartree, virial ratio 2.000001
Ne exact exchange: -12.1083 hartree
Ne LDA exchange: -11.0335 hartree
Ne PBE exchange: -12.0667 hartree, error 0.0416 (0.34 %)
Ne PBEsol exchange: -11.6647 hartree, error 0.4437 (3.66 %)
Ne loss PBE to PBEsol: 0.4020 hartree
Ne loss shares s<1, 1-2, >2: 77.5, 21.1, 1.5 %
Ne mu needed for exact exchange: 0.2303
Ne undamped 10/81 exchange: -11.7748 hartree, error 0.3335
Ne undamped correction from s>2: 8.1 %
Ar HF total energy: -526.8166 hartree, virial ratio 2.000005
Ar exact exchange: -30.1849 hartree
Ar LDA exchange: -27.8630 hartree
Ar PBE exchange: -29.9959 hartree, error 0.1889 (0.63 %)
Ar PBEsol exchange: -29.1427 hartree, error 1.0422 (3.45 %)
Ar loss PBE to PBEsol: 0.8533 hartree
Ar loss shares s<1, 1-2, >2: 88.2, 11.3, 0.5 %
Ar mu needed for exact exchange: 0.2424
Ar undamped 10/81 exchange: -29.2931 hartree, error 0.8918
Ar undamped correction from s>2: 3.5 %
N2 bond length: 1.10 angstrom
N2 D, CCSD(T) cc-pVTZ: 216.2 kcal/mol
N2 D, CCSD(T) extrapolated: 220.4 kcal/mol
N2 D, PBE: 243.2 kcal/mol, error 22.8
N2 D, PBEsol: 249.7 kcal/mol, error 29.3
N2 D, PBEsol minus PBE: 6.49 kcal/mol = 0.281 eV
Exchange loss, two N atoms: 306.89 kcal/mol
Exchange loss, N2: 302.17 kcal/mol
D shift from mu alone: 4.72 kcal/mol
D shift from beta afterwards: 1.75 kcal/mol
D, PBEsol on PBE densities: 249.67 kcal/mol
D midpoint PBE/PBEsol: 246.4 kcal/mol, margin above reference 26.1
all assertions hold
```
